# Why a Freestanding Monolayer Exciton Absorbs at Most Half the Light: a program that tests the result

```python
"""
Result under test: a thin freestanding sheet with one exciton resonance absorbs
  A(w) = 2 w^2 Gr Gn / ((w0^2-w^2)^2 + w^2 (Gr+Gn)^2) <= 1/2,
with equality only at w = w0 and Gr = Gn (normal incidence from one side).
Gr, Gn : radiative and nonradiative full linewidths; w0 : resonance frequency
y      : Z0*sigma/2, sheet conductivity times half the vacuum impedance
r, t   : amplitude reflection and transmission; time factor exp(-i w t)
A      : 1-|r|^2-|t|^2, power lost from the coherent beams
Energies in the example are in meV, lengths in nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import minimize, minimize_scalar, brentq


def absorption_formula(w, w0, gr, gn):
    return 2*w**2*gr*gn/((w0**2 - w**2)**2 + w**2*(gr + gn)**2)


def exciton_admittance(w, w0, gr, gn):
    return gr/(gn - 1j*(w**2 - w0**2)/w)


def sheet_absorption(y):
    r = -y/(1 + y)
    return 1 - abs(r)**2 - abs(1 + r)**2


# --- Boundary conditions solved as linear equations, random passive sheets ---
def sheet_outputs(y, left_in, right_in):
    # unknown outgoing waves: left_out, right_out (H jump = sheet current)
    matrix = np.array([[1, -1], [1, 1 + 2*y]], dtype=complex)
    rhs = np.array([right_in - left_in, left_in + (1 - 2*y)*right_in])
    return np.linalg.solve(matrix, rhs)


rng = np.random.default_rng(4)
for _ in range(200):
    y = rng.exponential(1.5) + 1j*rng.normal()
    r, t = sheet_outputs(y, 1, 0)
    joule_heat = 2*y.real*abs(t)**2
    assert abs(joule_heat - (0.5 - 2*abs(r + 0.5)**2)) < 1e-12
    assert joule_heat <= 0.5 + 1e-12
even_out = sheet_outputs(1.0, 1, 1)
odd_out = sheet_outputs(1.0, 1, -1)
even_absorbed = 1 - np.sum(abs(even_out)**2)/2
odd_absorbed = 1 - np.sum(abs(odd_out)**2)/2
assert abs(even_absorbed - 1) < 1e-12 and abs(odd_absorbed) < 1e-12

# --- Driven quantum boson against the classical oscillator (hbar = d = 1) ---
levels = 14
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
position = lower + lower.T
number = lower.T @ lower
force, drive_w = 0.1, 0.7
times = np.linspace(0, 20, 41)
start = np.zeros(levels, dtype=complex)
start[0] = 1
sol = solve_ivp(lambda s, psi: -1j*(number @ psi
                - force*np.cos(drive_w*s)*(position @ psi)),
                (0, 20), start, t_eval=times, rtol=1e-9, atol=1e-11)
dipole = np.real(np.sum(sol.y.conj()*(position @ sol.y), axis=0))
classical = 2*force*(np.cos(drive_w*times) - np.cos(times))/(1 - drive_w**2)
boson_error = np.max(abs(dipole - classical))
assert boson_error < 1e-5


# --- Maxwell pulse propagation, units c = eps0 = Z0 = w0 = 1 ---
def propagate(gr, gn):
    dx, dt, cells = 0.05, 0.025, 6000
    source, left, sheet, right = 2600, 2800, 3000, 3200
    e_field, h_field = np.zeros(cells), np.zeros(cells - 1)
    current = polarization = 0.0
    clock = np.arange(8800)*dt
    pulse = np.exp(-((clock - 20)/4)**2/2)*np.cos(clock - 20)
    record = np.zeros((2, len(clock)))
    for n in range(len(clock)):
        h_field -= dt/dx*(e_field[1:] - e_field[:-1])
        push = 2*gr*e_field[sheet] - polarization
        current = ((1 - gn*dt/2)*current + dt*push)/(1 + gn*dt/2)
        polarization += dt*current
        e_field[1:-1] -= dt/dx*(h_field[1:] - h_field[:-1])
        e_field[sheet] -= dt/dx*current
        e_field[source] += pulse[n]
        record[:, n] = e_field[left], e_field[right]
    return clock, record


test_w = np.linspace(0.8, 1.2, 17)
clock, vacuum = propagate(0.0, 0.1)
fourier = np.exp(1j*np.outer(test_w, clock))
incident = abs(fourier @ vacuum[1])
pulse_error = 0.0
pulse_peak = []
for gr, gn in [(0.1, 0.1), (0.1, 0.3)]:
    _, record = propagate(gr, gn)
    reflected = abs(fourier @ (record[0] - vacuum[0]))/incident
    transmitted = abs(fourier @ record[1])/incident
    measured = 1 - reflected**2 - transmitted**2
    expected = absorption_formula(test_w, 1.0, gr, gn)
    pulse_error = max(pulse_error, np.max(abs(measured - expected)))
    pulse_peak.append(measured[8])
# grid error is of order (k dx)^2, about 0.0025
assert pulse_error < 3e-3

# --- Example inputs: rough typical values, suspended MoSe2, low temperature ---
E0, Gr, Gn = 1650.0, 2.0, 1.0          # meV
thickness = 0.65                       # nm
Gn_room = 35.0                         # meV, rough, near 300 K
hbar_c = sc.hbar*sc.c/sc.e*1e12        # meV nm
Z0 = 1/(sc.epsilon_0*sc.c)
G = Gr + Gn
kd = E0/hbar_c*thickness


# --- Uniform slab of finite thickness, all internal reflections ---
def slab_amplitudes(energy, gr, gn):
    phase = energy/hbar_c*thickness
    eps = 1 + 2j*exciton_admittance(energy, E0, gr, gn)/phase
    index = np.sqrt(eps)
    face = (1 - index)/(1 + index)
    step = np.exp(1j*index*phase)
    denom = 1 - face**2*step**2
    return face*(1 - step**2)/denom, (1 - face**2)*step/denom


def slab_absorption(energy, gr, gn):
    r, t = slab_amplitudes(energy, gr, gn)
    return 1 - abs(r)**2 - abs(t)**2


grid = np.linspace(E0 - 8, E0 + 8, 321)
slab_error = np.max(abs(slab_absorption(grid, Gr, Gn)
                        - absorption_formula(grid, E0, Gr, Gn)))
assert slab_error < 5e-3
peak = minimize_scalar(lambda e: -slab_absorption(e, Gr, Gn),
                       bounds=(E0 - 1, E0 + 1), method="bounded",
                       options={"xatol": 1e-7})


def half_height(energy):
    return slab_absorption(energy, Gr, Gn) + peak.fun/2


slab_width = (brentq(half_height, peak.x, peak.x + 10)
              - brentq(half_height, peak.x - 10, peak.x))
assert abs(slab_width/G - 1) < 5e-3
search = {"xatol": 1e-8, "fatol": 1e-14, "maxiter": 2000}
best = minimize(lambda p: -slab_absorption(E0 + p[0], Gr, abs(p[1])),
                [0.3, 1.5], method="Nelder-Mead", options=search)
slab_excess = -best.fun - 0.5
slab_match = abs(best.x[1])
assert abs(slab_match/Gr - 1) < 0.01
assert abs(slab_excess/(kd**2/6) - 1) < 0.05

# --- Lossless background from all other transitions ---
eps_background = 20.0                  # rough
b = kd*(eps_background - 1)/2
shifted = minimize(lambda p: -sheet_absorption(
    exciton_admittance(E0 + p[0], E0, Gr, abs(p[1])) - 1j*b),
    [0.3, 1.5], method="Nelder-Mead", options=search)
background_match = abs(shifted.x[1])
assert abs(-shifted.fun - 0.5) < 1e-9
assert abs(background_match - Gr/(1 + b**2)) < 1e-4
assert abs(shifted.x[0] - Gr*b/(2*(1 + b**2))) < 1e-4

# --- B exciton, rough: 200 meV higher, same Gr, nonradiative width 10 meV ---
B_offset, B_Gn = 200.0, 10.0
y_B = exciton_admittance(E0, E0 + B_offset, Gr, B_Gn)
A_with_B = sheet_absorption(Gr/Gn + y_B)

# --- Inhomogeneous broadening, ideal case: local response, narrow stripes
# along the field, so that y is averaged (not so for stripes across it) ---
inhom_fwhm = 1.0                       # meV, rough
spread = inhom_fwhm/(2*np.sqrt(2*np.log(2)))
y_inhom = quad(lambda x: np.exp(-x**2/(2*spread**2))
               / (spread*np.sqrt(2*np.pi))
               * exciton_admittance(E0, E0 + x, Gr, Gn).real,
               -10*spread, 10*spread)[0]
A_inhom = sheet_absorption(y_inhom)

# --- Pure dephasing: steady state of a weakly driven damped boson ---
G_pop = 0.5                            # meV, population loss part of Gn
dephasing = (Gn - G_pop)/2             # coherence decay by pure dephasing
size, amp_in = 5, 0.01
low = np.diag(np.sqrt(np.arange(1, size)), 1)
num = low.T @ low
one = np.eye(size)
ham = 1j*np.sqrt(Gr/2)*amp_in*(low.T - low)
liouville = -1j*(np.kron(ham, one) - np.kron(one, ham.T))
for jump in (np.sqrt(Gr + G_pop)*low, np.sqrt(2*dephasing)*num):
    jj = jump.T @ jump
    liouville += (np.kron(jump, jump)
                  - 0.5*(np.kron(jj, one) + np.kron(one, jj.T)))
liouville[0] = one.ravel()
rhs = np.zeros(size**2, dtype=complex)
rhs[0] = 1
rho = np.linalg.solve(liouville, rhs).reshape(size, size)
mean_b = np.trace(low @ rho)
population = np.trace(num @ rho).real
r_quantum = -np.sqrt(Gr/2)*mean_b/amp_in
lost = 1 - abs(r_quantum)**2 - abs(1 + r_quantum)**2
heat = G_pop*population/amp_in**2
luminescence = Gr*(population - abs(mean_b)**2)/amp_in**2
assert abs(lost - absorption_formula(E0, E0, Gr, Gn)) < 1e-5
assert abs(heat - 2*Gr*G_pop/(G*(Gr + G_pop))) < 1e-5
assert abs(lost - heat - luminescence) < 1e-5

# --- Oscillator strength, conductance, filling by a long-lived reservoir ---
rate_r = Gr*1e-3*sc.e/sc.hbar
strength = 2*rate_r/Z0
electrons_nm2 = strength*sc.m_e/sc.e**2*1e-18
dipole2 = sc.hbar*rate_r/(Z0*E0*1e-3*sc.e/sc.hbar)/sc.e**2
A0 = absorption_formula(E0, E0, Gr, Gn)
intensity, reservoir_ns, radius_nm = 1.0, 1.0, 1.2   # W/cm2, ns, nm (rough)
density = A0*intensity*reservoir_ns*1e-9/(E0*1e-3*sc.e)
filling = density*np.pi*(radius_nm*1e-7)**2

print("TESTS")
print(f"Even / odd two-sided absorption at y=1: {even_absorbed:.4f} / {abs(odd_absorbed):.4f}")
print(f"Quantum boson vs oscillator, largest difference: {boson_error:.1e}")
print(f"Maxwell pulse vs formula, largest difference in A: {pulse_error:.1e}")
print(f"Pulse A on resonance, Gn/Gr = 1 and 3: {pulse_peak[0]:.4f}, {pulse_peak[1]:.4f}")
print(f"Finite slab vs sheet, largest difference in A: {slab_error:.1e}")
print("EXAMPLE (rough values, suspended MoSe2, low temperature)")
print(f"Resonance energy: {E0/1000:.3f} eV; wavelength: {2*np.pi*hbar_c/E0:.1f} nm")
print(f"Radiative width: {Gr:.2f} meV; nonradiative width: {Gn:.2f} meV")
print(f"Total width: {G:.2f} meV; slab half-height width: {slab_width:.3f} meV")
print(f"Radiative lifetime: {1e12/rate_r:.3f} ps")
print(f"Vacuum impedance: {Z0:.2f} ohm")
print(f"Sheet conductance for A = 1/2: {2/Z0*1e3:.3f} mS")
print(f"Sheet conductance on resonance, example: {2*Gr/Gn/Z0*1e3:.3f} mS")
print(f"Oscillator strength per area: {electrons_nm2:.3f} free electrons/nm2")
print(f"Squared dipole per area / e^2: {dipole2:.4f} (no unit)")
print("On resonance: Gn (meV), R, T, A")
for width in (0.2, Gn, Gr, 4.0, Gn_room):
    r, t = sheet_outputs(Gr/width, 1, 0)
    print(f"  {width:5.1f}  {abs(r)**2:.4f}  {abs(t)**2:.4f}  {1-abs(r)**2-abs(t)**2:.4f}")
print(f"The last row is a rough width near 300 K: {Gn_room:.0f} meV")
print("NEGLECTED EFFECTS")
print(f"Thickness: {thickness:.2f} nm; k*d: {kd:.5f}")
print(f"Slab local maximum near Gn = Gr, minus 1/2: {slab_excess:.2e}; (kd)^2/6: {kd**2/6:.2e}")
print(f"Slab matched nonradiative width: {slab_match:.4f} meV")
print(f"Background permittivity: {eps_background:.0f}; b: {b:.4f}")
print(f"Background: peak shift {shifted.x[0]:.4f} meV, matched Gn {background_match:.4f} meV")
print(f"B exciton: offset {B_offset:.0f} meV, Gr {Gr:.0f} meV, Gn {B_Gn:.0f} meV")
print(f"B exciton y at A resonance: {y_B.real:.1e} {y_B.imag:+.1e} i")
print(f"A without / with B exciton: {A0:.5f} / {A_with_B:.5f}")
print(f"Inhomogeneous width: {inhom_fwhm:.1f} meV; y: {y_inhom:.3f}; A: {A_inhom:.4f}")
print(f"Dephasing case: population loss {G_pop:.2f} meV, 2*dephasing {2*dephasing:.2f} meV")
print(f"Lost from beams: {lost:.4f}; heat: {heat:.4f}; luminescence: {luminescence:.4f}")
print(f"Intensity: {intensity:.1f} W/cm2; reservoir lifetime: {reservoir_ns:.1f} ns")
print(f"Reservoir density: {density:.2e} /cm2; exciton radius: {radius_nm:.1f} nm")
print(f"Area fraction filled by excitons: {filling:.1e}")
print("checks complete")
```

Output:

```
TESTS
Even / odd two-sided absorption at y=1: 1.0000 / 0.0000
Quantum boson vs oscillator, largest difference: 3.3e-10
Maxwell pulse vs formula, largest difference in A: 1.2e-04
Pulse A on resonance, Gn/Gr = 1 and 3: 0.5000, 0.3751
Finite slab vs sheet, largest difference in A: 3.5e-04
EXAMPLE (rough values, suspended MoSe2, low temperature)
Resonance energy: 1.650 eV; wavelength: 751.4 nm
Radiative width: 2.00 meV; nonradiative width: 1.00 meV
Total width: 3.00 meV; slab half-height width: 3.000 meV
Radiative lifetime: 0.329 ps
Vacuum impedance: 376.73 ohm
Sheet conductance for A = 1/2: 5.309 mS
Sheet conductance on resonance, example: 10.618 mS
Oscillator strength per area: 0.572 free electrons/nm2
Squared dipole per area / e^2: 0.0132 (no unit)
On resonance: Gn (meV), R, T, A
    0.2  0.8264  0.0083  0.1653
    1.0  0.4444  0.1111  0.4444
    2.0  0.2500  0.2500  0.5000
    4.0  0.1111  0.4444  0.4444
   35.0  0.0029  0.8948  0.1023
The last row is a rough width near 300 K: 35 meV
NEGLECTED EFFECTS
Thickness: 0.65 nm; k*d: 0.00544
Slab local maximum near Gn = Gr, minus 1/2: 4.92e-06; (kd)^2/6: 4.92e-06
Slab matched nonradiative width: 2.0000 meV
Background permittivity: 20; b: 0.0516
Background: peak shift 0.0515 meV, matched Gn 1.9947 meV
B exciton: offset 200 meV, Gr 2 meV, Gn 10 meV
B exciton y at A resonance: 1.1e-04 -4.7e-03 i
A without / with B exciton: 0.44444 / 0.44444
Inhomogeneous width: 1.0 meV; y: 1.411; A: 0.4855
Dephasing case: population loss 0.50 meV, 2*dephasing 0.50 meV
Lost from beams: 0.4444; heat: 0.2667; luminescence: 0.1778
Intensity: 1.0 W/cm2; reservoir lifetime: 1.0 ns
Reservoir density: 1.68e+09 /cm2; exciton radius: 1.2 nm
Area fraction filled by excitons: 7.6e-05
checks complete
```
